# Why ballistic current through one energy band vanishes at large drain bias

Let the source and drain of a transistor be long, uniform regions that share one energy band of width \(W\), and let the drain bias \(V\) lower the drain band by \(eV\) relative to the source band. For electrons that do not interact and keep their energy, the steady current is zero when \(eV\ge W\), whatever barrier the gate raises in a channel of finite length. An electron leaving the source then has an energy at which the drain has no travelling state. Its wave enters the drain a little way, decays, and is totally reflected.

The conditions matter. The narrow band must extend far into both source and drain, no second band may line up with it, and, if there are several transverse modes, either they do not mix or all of them together count as the band. Each condition is relaxed below.

## The bands and the model

Take \(e>0\) and measure energy from the bottom of the source band. The two bands are

\[
\text{source: } 0<E<W,\qquad \text{drain: } -eV<E<W-eV .
\]

For positive \(V\), an energy in both bands satisfies

\[
0<E<W-eV .
\]

This common window shrinks as the bias grows and is empty at \(eV=W\). It remains to show that an energy outside it carries no current, even though a wave can penetrate a forbidden region.

Use a chain of sites with amplitudes \(\psi_n\), site energies \(\varepsilon_n\) and hopping \(-t\), where \(t>0\):

\[
i\hbar\,\dot\psi_n=\varepsilon_n\psi_n-t\psi_{n+1}-t\psi_{n-1}.
\]

In a uniform region \(\psi_n=e^{ikn}\) gives \(E=\varepsilon-2t\cos k\). The band runs from \(\varepsilon-2t\) to \(\varepsilon+2t\), so \(W=4t\). The source has \(\varepsilon_S=W/2\), the drain \(\varepsilon_D=W/2-eV\), and the channel between them any finite set of real site energies. A gate barrier is one such set.

## Why a decaying wave carries no current

Multiply the equation of motion by \(\psi_n^*\) and take the imaginary part. The real site energy drops out, leaving

\[
\frac{d|\psi_n|^2}{dt'}=-\frac{2t}{\hbar}\,\mathrm{Im}\left(\psi_n^*\psi_{n+1}+\psi_n^*\psi_{n-1}\right),
\]

where \(t'\) is time. Define the probability flux from site \(n\) to \(n+1\) as

\[
J_n=\frac{2t}{\hbar}\,\mathrm{Im}(\psi_n^*\psi_{n+1}).
\]

Since \(\mathrm{Im}(\psi_n^*\psi_{n-1})=-\mathrm{Im}(\psi_{n-1}^*\psi_n)\), the rate of change is \(J_{n-1}-J_n\), inflow minus outflow. In a state of fixed energy \(|\psi_n|^2\) is constant, so \(J_n\) is the same on every bond, in source, channel and drain alike.

Now put \(\psi_n=\lambda^n\) in the drain:

\[
E-\varepsilon_D=-t\left(\lambda+\frac1\lambda\right),
\qquad
\lambda^2+\frac{E-\varepsilon_D}{t}\lambda+1=0 .
\]

Outside the drain band \(|E-\varepsilon_D|>2t\). The discriminant is positive, both roots are real, and their product is 1. One root therefore has \(|\lambda|<1\) and the other grows without limit. A wave sent in from the source can contain just the decaying root, \(\psi_n=C\lambda^n\), and

\[
J_n=\frac{2t}{\hbar}|C|^2\lambda^{2n}\,\mathrm{Im}\,\lambda=0 .
\]

The flux is zero in the drain, hence on every bond. In the source, the incident and reflected fluxes must cancel: the reflection probability is \(R=1\) and the transmission probability is \(T=0\). The channel profile never entered. A gate can change where the electron turns back and the phase with which it returns, but not the fact that it returns.

The cosine shape of the band is not essential either. In any periodic drain, at an energy where it has no travelling state, the wave must decay into the drain, so its flux tends to zero far inside. Since the flux is the same through every cross-section, it is zero everywhere. The decay factors need not be real: with longer-range hopping they can come in complex pairs.

## From transmission to current

A source state in the interval \(dk\) contributes a density \(dk/2\pi\) per site and per spin and moves at \((1/\hbar)\,dE/dk\) sites per second. The product is \(dE/h\) electrons per second: the speed cancels the density of states. With two spins, and occupations \(f_S\) and \(f_D\),

\[
I=\frac{2e}{h}\int_0^{W-eV}T(E)\,[f_S(E)-f_D(E)]\,dE,\qquad 0\le eV<W .
\]

Here \(I\) is the magnitude of the current. The same \(T\) serves both directions because the \(2\times2\) scattering matrix is unitary, which makes its off-diagonal elements equal in magnitude. For \(eV\ge W\) there is no window and \(I=0\). Below that, \(T\le1\) and \(f_S-f_D\le1\) give

\[
I\le\frac{2e}{h}(W-eV).
\]

No gate setting can lift this elastic one-band current above a ceiling that falls linearly to zero. Since the current also starts from zero at \(V=0\), it must rise and then fall: there is a range of negative differential conductance.

Lack of carriers is not the reason. The Fermi functions still differ beyond closure, and the source still sends electrons towards the drain. What is missing is a final state at the same energy.

## A smooth drop

Suppose the site energies fall slowly and steadily from source to drain. At a place where the band has dropped by \(s\), with \(0\le s\le eV\), it covers \(-s<E<W-s\). An energy with \(0<E<W-eV\) lies inside every one of these local bands, so the electron meets no turning point. As the drop is made longer, reflection dies out and \(T\to1\) inside the window.

Let the source band be half filled, \(\mu_S=W/2\), and let the drain Fermi level move with its band, \(\mu_D=W/2-eV\). The integral of a Fermi function is

\[
\int_0^b\frac{dE}{1+e^{(E-\mu)/kT}}
=kT\ln\frac{1+e^{\mu/kT}}{1+e^{(\mu-b)/kT}} ,
\]

where \(kT\) is the thermal energy. Set \(b=W-eV\), \(w=W/kT\) and \(v=eV/kT\). For the source, \(\mu_S-b=eV-W/2\); for the drain, \(\mu_D-b=-W/2\). Subtracting the two integrals gives

\[
kT\ln\frac{(1+e^{w/2})(1+e^{-w/2})}{(1+e^{v-w/2})(1+e^{w/2-v})}.
\]

Because \((1+e^x)(1+e^{-x})=4\cosh^2(x/2)\), this becomes

\[
I=\frac{4e\,kT}{h}\ln\frac{\cosh(W/4kT)}{\cosh[(2eV-W)/4kT]},
\qquad 0\le eV\le W .
\]

The current is unchanged when \(eV\) is replaced by \(W-eV\), and it peaks at \(eV=W/2\). At low temperature \(\ln\cosh x\to|x|-\ln2\), so

\[
I\to\frac{2e}{h}\min(eV,\,W-eV).
\]

At first the separation of the Fermi levels limits the current; past the peak the shrinking window does. For \(kT\gg W\), \(\ln\cosh x\simeq x^2/2\) gives

\[
I\simeq\frac{e}{2h}\,\frac{eV(W-eV)}{kT}.
\]

Heat reduces the current because it evens out the occupations across the band, but it does not move the closing bias. A different filling changes the shape of the curve and also leaves that bias in place.

## An abrupt drop

Now let the whole drop occur between site 0, the last source site, and site 1, the first drain site. Write

\[
\psi_n=e^{ikn}+re^{-ikn}\ (n\le0),\qquad
\psi_n=\tau e^{iqn}\ (n\ge1).
\]

The equation at site 0 is satisfied if the source form also gives \(\psi_1\); the equation at site 1 is satisfied if the drain form also gives \(\psi_0\). Hence

\[
1+r=\tau,\qquad e^{ik}+re^{-ik}=\tau e^{iq}.
\]

Substituting \(r=\tau-1\) gives \(\tau(e^{iq}-e^{-ik})=2i\sin k\), so

\[
|\tau|^2=\frac{4\sin^2k}{2-2\cos(k+q)}=\frac{\sin^2k}{\sin^2[(k+q)/2]} .
\]

The transmitted flux is proportional to \(|\tau|^2\sin q\) and the incident flux to \(\sin k\). Therefore

\[
T=\frac{\sin k\,\sin q}{\sin^2[(k+q)/2]} .
\]

Just before closure let \(\delta=W-eV\ll W\). The window joins the bottom of the source band to the top of the drain band, and electrons are slow at both. Expanding the two dispersions with \(q=\pi-p\) gives \(E\simeq tk^2\) and \(\delta-E\simeq tp^2\). The denominator of \(T\) tends to 1, so

\[
T\simeq kp=\frac{\sqrt{E(\delta-E)}}{t},\qquad
\int_0^\delta T\,dE\simeq\frac{\pi\delta^2}{8t}=\frac{\pi\delta^2}{2W}.
\]

The integral is the area of a semicircle of radius \(\delta/2\), divided by \(t\). In a half-filled band, \(f_S-f_D\to\tanh(W/4kT)\) in this narrow window. The abrupt current thus closes as \(\delta^2\), while expanding the smooth formula gives \((2e/h)\tanh(W/4kT)\,\delta\). The linear law belongs to the limit of an ever longer drop; at any fixed length, reflection at the band edges generally takes over close enough to closure and makes the last approach quadratic again. An exception is a drop that is antisymmetric about a central site, such as the five-cell drop used below. At closure the waves at the two band edges then match, and the current closes linearly. The profile decides how the current approaches zero, not where it gets there.

The result can also be seen in time. I joined two half-filled chains of 150 sites at an abrupt step, with \(kT=t\), and evolved them numerically. Between times \(20\hbar/t\) and \(60\hbar/t\), before reflections from the far ends return, the drain gained 0.0903 electrons per spin per \(\hbar/t\) at \(eV=W/2\). At \(eV=1.5W\) the mean rate was \(3\times10^{-8}\) in the same unit. Charge can slosh across the junction when it is first made, but no steady flow follows.

## Numbers for a superlattice wire

A GaAs/AlGaAs superlattice nanowire can provide a narrow band, called a miniband. Take rough typical values: 6 nm wells, 3 nm barriers 250 meV high, an electron mass of 0.067 free-electron masses in both layers, and a temperature of 77 K. Solving the wave equation layer by layer for the periodic structure gives a first miniband from 54.5 to 81.2 meV above the well bottom. Thus

\[
W=81.2-54.5=26.7\ \text{meV},\qquad t=W/4=6.68\ \text{meV}.
\]

With \(kT=6.635\) meV, \(W/4kT=1.006\). Since \(2e^2/h=77.48\ \mu\text{S}\), the smooth-drop peak is

\[
2(77.48\ \mu\text{S})(6.635\ \text{mV})\ln\cosh(1.006)=0.451\ \mu\text{A},
\]

at 13.4 mV. The zero-temperature peak would be 1.03 μA. The table compares this formula with numerical scattering through a five-cell drop, 45 nm long with equal energy steps between cells and half a step at each end, and through an abrupt drop.

| \(eV/W\) | Smooth (μA) | Five-cell (μA) | Abrupt (μA) |
|---|---|---|---|
| 0.10 | 0.149 | 0.148 | 0.144 |
| 0.50 | 0.451 | 0.432 | 0.295 |
| 0.90 | 0.149 | 0.128 | 0.023 |

At \(0.90W\) the near-closure laws predict an abrupt-to-smooth ratio of \(\pi\delta/2W=0.16\); the table gives 0.15.

At 80 mV, or \(3.0W\), the one-band current is zero. If every source electron were transmitted, the current would be \((2e/h)(W/2)=1.03\ \mu\text{A}\), because the band is half filled and the drain occupation is negligible at these energies. Keep the source, bias and junction hopping fixed, but make the hopping inside the drain ten times larger. The wider drain band now covers the whole source band, and the calculated current is 0.23 μA. The rest is reflected at the mismatched junction. Restoring final states restores a current, though not the full supply.

## Short sections and other bands

If a narrow-band drain section ends in a wide-band metal, the decaying wave can reach travelling states beyond it. Writing \(|\lambda|=e^{-\kappa}\) in the drain equation gives

\[
\cosh\kappa=\frac{|E-\varepsilon_D|}{2t}.
\]

For a thick section the amplitude falls by \(e^{-\kappa}\) per added cell and the transmission by \(e^{-2\kappa}\). In the one-band chain, at the middle of the source band and 80 mV, \(\cosh\kappa=80/13.35=5.99\), so \(\kappa=2.48\) and each cell multiplies \(T\) by 0.0071. The layered wire blocks less well, because its second miniband bounds the gap from above and limits the decay. Its wave equation at the same energy gives \(\kappa=1.28\) and a factor of 0.077 per cell.

For a full device, place equal source and drain sections of the layered wire, with an abrupt step between them, between plain GaAs contacts. Let each section end in half a barrier, 1.5 nm thick. At 80 mV and 77 K, two cells on each side leave about 18 nA, and four leave about 0.11 nA. The one-band chain, between metals whose bands are ten times wider, would suggest only \(3.1\times10^{-11}\) A and \(2.0\times10^{-15}\) A, so it should not be used to estimate this leakage. The current is then small but not zero; the strict result belongs to long sections.

A second band sets an upper limit to the off range. Here it starts at 199.7 meV, a gap \(G=118.5\) meV above the first. The second drain band begins at \(W+G-eV\) on the source energy scale, and it drops below the top of the first source band when \(eV>G\). Elastic current from the first miniband is therefore blocked for

\[
26.7\ \text{meV}<eV<118.5\ \text{meV}.
\]

With all minibands up to 0.6 eV included and the five-cell drop kept, the current at 150 mV is 0.25 nA. It is small beside the peak because the electron must tunnel through a stretch of channel where its energy lies in the local gap.

Electrons thermally excited into upper minibands can still find matching drain states inside the off range. At 80 mV they carry \(1.1\times10^{-15}\) A at 77 K, but 8.5 nA at 300 K. The smooth one-band formula gives a peak of about 0.13 μA at 300 K, so this leakage is about 6% of it. Cooling is part of what makes this structure close to a one-band device.

## What a real wire would do

One insecure assumption is that each electron keeps its energy. GaAs has an optical phonon of roughly 36 meV. An electron that emits one can reach the drain band up to \(eV=W+36=62.7\) meV, well past elastic closure. A real current therefore need not fall to zero at \(eV=W\). Its size is harder to judge. The phonon energy exceeds \(W\), so an electron that emits one cannot stay within the local band of the same cell. It must pass to the band of cells further down the drop, which its initial wave reaches only as a decaying tail. The emission time of bulk GaAs does not set the rate of such a step, and no value is given here. The 80 mV bias lies beyond the one-phonon limit; emitting two phonons could still carry off enough energy.

Emission of this phonon does not blur the band edges in the uniform source and drain, because an electron there cannot give up 36 meV and stay within a band only 26.7 meV wide. Other corrections are sizeable. The Coulomb energy of two electrons one period apart is about 12 meV, nearly half of \(W\), and in the same well it is roughly 30 meV, more than \(W\). These values take the GaAs permittivity, 12.9, outside the 12 nm wire as well as inside it. A coating of permittivity 4 raises them to about 34 and 60 meV, and vacuum to about 110 and 140 meV, before any screening by a gate. At half filling, repulsion this strong tends to hold one electron in each well and can make the wire insulating at low temperature. The currents above therefore illustrate the independent-electron model and do not predict what this wire would carry. Collisions between electrons can also exchange energy and open further paths. Using the heavier AlGaAs mass, 0.092 free-electron masses, and the lower effective barrier it implies in a 12 nm wire reduces \(W\) to 20.8 meV, a 22% change, and hardly moves \(G\). With equal masses in both layers again, and hard walls, the next transverse mode of this thin wire lies 141 meV higher; if roughness mixes the modes, a path opens at \(141-27=114\) meV, slightly before \(G\). The heavier barrier mass lowers both the mode spacing and \(W\), and leaves this bias almost unchanged. All these energies assume parabolic bands. With the transverse confinement included, the levels lie 150 to 290 meV above the GaAs band edge, where the mass grows with energy. A rough correction, multiplying the mass of each layer by \(1+E/E_g\), with \(E\) measured from that layer's band edge and \(E_g\) its gap, gives \(W\approx18\) meV, \(G\approx106\) meV and a mixed-mode path near 94 meV, still above the 80 mV bias.

Finally, \(eV\) in the argument is the shift between the source and drain bands. It equals the applied voltage times \(e\) when the whole voltage falls across the channel. Any voltage lost in contacts or in the superlattice sections raises the terminal voltage needed for closure.
